Square-root growth of the central concentration in interstitial-limited kick-out diffusion

Suppose that gold is diffused into a silicon wafer 300 µm thick and that its spreading is described by a constant diffusivity of 10⁻¹⁰ cm²/s. In one hour the diffusion length 2√(Dt) is then 12 µm. The middle of the wafer, 150 µm from either face, should contain practically no gold. In the kick-out model with the same number as its diffusivity at the solubility limit, the middle holds about 7 % of the solubility after that hour. Fitting a larger constant does not cure the fault, because the constant needed changes with time. What is missing is that the dopant can become substitutional only as fast as the crystal gets rid of the silicon atoms it displaces.

The dopant A exists in two forms, a fast interstitial A_i and a practically immobile substitutional A_s. They are linked by the kick-out reaction

A_i ⇌ A_s + I,

where I is a self-interstitial. Let R be the net rate of the forward reaction per volume, x the depth measured from the mid-plane, and d the thickness, so that |x| ≤ d/2. Without dislocations or other internal sinks, and without vacancies, the three balances are

∂C_i/∂t = D_i ∂²C_i/∂x² − R

∂C_I/∂t = D_I ∂²C_I/∂x² + R

∂C_s/∂t = R.

Subtracting the second from the third removes the reaction rate:

∂(C_s − C_I)/∂t = −D_I ∂²C_I/∂x².

Both faces are assumed to hold every species at its equilibrium concentration, marked eq. If the reaction is fast, the law of mass action holds locally:

C_s C_I / C_i = C_s^eq C_I^eq / C_i^eq.

Assume further that A_i is supplied so readily that C_i = C_i^eq throughout. With c = C_s/C_s^eq and v = C_I/C_I^eq, mass action becomes cv = 1. Where the dopant is scarce, self-interstitials are strongly supersaturated.

Put C_I = C_I^eq/c into the balance. Since ∂C_I/∂t = −(C_I^eq/c²) ∂c/∂t, division by C_s^eq gives

(1 + η/c²) ∂c/∂t = −D0 ∂²(1/c)/∂x²,

η = C_I^eq/C_s^eq,  D0 = D_I C_I^eq/C_s^eq.

The term η/c² counts self-interstitials stored in the crystal. It may be dropped when c² ≫ η, that is, when C_s ≫ √(C_I^eq C_s^eq). Because ∂(1/c)/∂x = −c⁻² ∂c/∂x, what remains is

∂c/∂t = D0 ∂/∂x (c⁻² ∂c/∂x).

The effective diffusivity D0/c² is largest where the concentration is lowest, which is why the middle fills early.

The starting level follows from the same balance. Before any self-interstitial has escaped, C_s − C_I keeps its initial value −C_I^eq. Local equilibrium then requires C_s(C_s + C_I^eq) = C_I^eq C_s^eq. For η ≪ 1 the solution is C_s ≈ √(C_I^eq C_s^eq), or c0 ≈ √η. In this idealization the wafer first fills uniformly to c0, and the slow growth begins from there.

Now try a product, written for convenience as a quotient:

c(x,t) = T(t)/u(x),  u(0) = 1.

T is then the central value of c. Since 1/c = u/T, the diffusion equation reads T′/u = −D0 u″/T. Multiplication by uT separates the variables:

T T′ = −D0 u u″ = λD0.

The left side depends on time alone and the middle on position alone, so λ is a constant. The time part integrates at once:

T² = T(0)² + 2λD0 t.

The square root of time therefore comes from the factor 1/c in the driving force: the fuller the centre, the smaller its supersaturation of self-interstitials, and the rate of filling falls as 1/T.

The boundary condition needs care. At a face c = 1, which would require u(±d/2) = T(t). A function of x cannot follow a moving value, so the product is not a solution of the problem as posed. While T ≪ 1, however, the required value is close to zero, and we replace the condition by

u(±d/2) = 0.

This lets c diverge at the faces. Whether that is harmless is settled below.

The spatial equation is u″ = −λ/u. Multiply by u′, so that both sides are derivatives, (u′²/2)′ = −λ(ln u)′. By symmetry u′ = 0 at the centre, where ln u = 0, so the constant of integration vanishes:

u′² = −2λ ln u.

For x > 0 the function falls, and the negative root applies. Substitute u = exp(−s²), with s = 0 at the centre and s → ∞ at the face. Then −ln u = s², u′ = −√(2λ) s and du = −2s exp(−s²) ds, so that

dx = du/u′ = √(2/λ) exp(−s²) ds

x = √(π/(2λ)) erf(s).

At the face erf(s) = 1, hence d/2 = √(π/(2λ)) and

λ = 2π/d².

As an independent test, u″ = −1/u was integrated numerically from u = 1, u′ = 0 until u was nearly zero. The square of that distance, which should equal λd²/4 = π/2 = 1.5708, came out as 1.5707.

Neglecting the starting level, the central value is

c_sep = √(4πD0 t)/d,

and the profile is c = c_sep exp{[erf⁻¹(2|x|/d)]²}. Multiplying the central value by C_s^eq and inserting D0 gives

C_m = (2/d) √(π D_I C_I^eq C_s^eq t).

The diffusivity of A_i does not appear, and the self-interstitial properties enter only as the product D_I C_I^eq. Doubling the thickness halves the central concentration at a given time, or quadruples the time needed to reach a given concentration.

It remains to justify the changed boundary condition. In terms of v = 1/c we have ∂c/∂t = −v⁻² ∂v/∂t, and the reduced equation becomes

v_t = D0 v² v_xx,  v = 1 at the faces,  v = 1/c0 at t = 0.

The separated function V = u/T solves this equation too, but vanishes at the faces. We compare the two.

Take first V with T(0) = c0. At the start V = u/c0 ≤ 1/c0, and at the faces V = 0 < 1. If the ordering persists, V ≤ v at all times, which at the centre means c_m ≤ √(c0² + c_sep²).

For the other side take W = 1 + V, which has the correct value at the faces. Since V_xx < 0 and W > V,

W_t = D0 V² V_xx ≥ D0 W² W_xx.

Thus W falls no faster than the equation would make it fall. If it starts above v, it should stay above.

Both orderings follow from one argument. The difference w = W − v obeys

w_t ≥ D0 W² w_xx + b w,  b = D0 (W + v) v_xx.

Suppose b is bounded, choose K larger than b, and set z = exp(−Kt) w. If z became negative, it would have a negative minimum away from the faces and after the start. There z_t ≤ 0 and z_xx ≥ 0. But the inequality gives z_t ≥ D0 W² z_xx + (b − K)z, whose last term is positive, a contradiction. For w = v − V the same steps apply, with V² in place of W² and b = D0(v + V)v_xx.

The flat start jumps at the faces, where v_xx is not bounded. Replace it by smooth starts compatible with v = 1 at the faces, rising to 1/c0 within a thin layer. Once the layer lies inside the zone where u < c0, the start is still above u/c0. For W, use V with a small T(0) = δ. Because u is concave, it exceeds 1 − 2|x|/d, so u/δ lies above any such start minus one if δ is small enough. Later W ≤ 1 + u/c_sep, whatever δ was. Letting the layer shrink gives, for the reduced equation with a flat start,

c_sep/(1 + c_sep) ≤ c_m ≤ √(c0² + c_sep²).

When c0 ≪ c_sep ≪ 1, both bounds approach c_sep. The law is therefore an intermediate asymptotic one: it holds after the starting level has been forgotten and before the solubility is felt. A numerical solution of the reduced equation started from c0 = 0.001 gave central values of 1.002, 0.999 and 0.996 times c_sep at c_sep = 0.01, 0.02 and 0.04. The growth exponent over that range was 0.498.

The first condition also says what a thin wafer is. With c0 = √η, the requirement c_sep ≫ c0 becomes 4πD_I t ≫ d². Self-interstitials must have had ample time to diffuse across the wafer. In a thicker wafer the centre still sits near its starting level, provided A_i has already reached it, and the square-root law does not yet apply there. If A_i diffuses no faster than the self-interstitials, the centre can lie far below that level.

The supply of A_i was taken as unlimited. To see the cost, add the first two balances, which again removes R, and neglect the storage of both mobile species. Then D_i C_i + D_I C_I has zero second derivative. By symmetry it is constant, and the constant is its value at the faces. With

P = D_i C_i^eq/(D_I C_I^eq)

this gives

C_i/C_i^eq = 1 − (v − 1)/P.

Every self-interstitial flowing out is matched by an A_i flowing in, and the inward flow needs a slight depletion. Mass action now reads cv = 1 − (v − 1)/P, or

v = (1 + 1/P)/(c + 1/P).

Define ĉ = (c + 1/P)/(1 + 1/P). Then v = 1/ĉ, ĉ = 1 at the faces, and

∂ĉ/∂t = −[D0/(1 + 1/P)] ∂²(1/ĉ)/∂x².

This is the old equation with a rescaled D0. Its law is ĉ_m ≈ c_sep/√(1 + 1/P), and solving for c gives

c_m ≈ √(1 + 1/P) c_sep − 1/P ≈ c_sep − 1/P

for large P. Limited supply thus subtracts a nearly fixed amount, which matters most at early times. The third condition for the law is c_m ≫ 1/P.

Dislocations act as internal sinks for self-interstitials. Describe them by a uniform loss D_I ρ(C_I − C_I^eq), where ρ is a sink strength of the order of the dislocation density. The reduced equation gains a term:

∂c/∂t = −D0 v_xx + D0 ρ(v − 1).

Where v ≫ 1, the 1 can be dropped, and the product c = T/u still separates, with

T T′ = λD0,  u″ = ρu − λ/u.

So the square root of time is not by itself a sign of a dislocation-free crystal. What changes is λ. Multiplying by u′ and integrating from the centre as before,

u′² = −2λ ln u − ρ(1 − u²)

d/2 = ∫₀¹ du/√[−2λ ln u − ρ(1 − u²)].

For weak sinks expand the root to first order in ρ and use u = exp(−s²) again:

d/2 = √(2/λ) ∫₀^∞ exp(−s²) {1 + ρ[1 − exp(−2s²)]/(4λs²)} ds.

The second part needs ∫₀^∞ [exp(−s²) − exp(−3s²)]/s² ds = √π(√3 − 1), so

d/2 = √(π/(2λ)) [1 + (√3 − 1)ρ/(2λ)].

Since C_m is proportional to √λ, sinks raise it by the fraction 0.366 ρd²/(2π). For strong sinks, ρd² ≫ 1, the integral must become large in units of 1/√ρ. This happens as λ → ρ, when the root vanishes linearly in 1 − u near the centre. Then

C_m → √(2ρ D_I C_I^eq C_s^eq t),

independent of thickness, as long as v ≫ 1 and A_i is still plentiful. Freedom from dislocations is needed for the prefactor and for the 1/d dependence.

For a worked example take d = 300 µm, D_I = 10⁻⁵ cm²/s, C_I^eq = 10¹¹ cm⁻³, C_s^eq = 10¹⁶ cm⁻³, D_i = 10⁻⁵ cm²/s and C_i^eq = 10¹⁴ cm⁻³. Then D_I C_I^eq = 10⁶ cm⁻¹s⁻¹, D0 = 10⁻¹⁰ cm²/s and P = 1000. After one hour

C_m = (2/0.03 cm) √(π × 10⁶ × 10¹⁶ × 3600) cm⁻²

= 66.7 × 1.063×10¹³ cm⁻³ = 7.09×10¹⁴ cm⁻³,

or 7.09×10²⁰ m⁻³. This is 0.071 of the solubility, well above the starting level of 3.2×10¹³ cm⁻³ and the supply limit C_s^eq/P = 10¹³ cm⁻³. The wafer is thin in the required sense, since √(4πD_I t) = 0.67 cm.

The three original balances were also solved numerically, with neither local equilibrium nor unlimited supply imposed. The rate was R = k C_s^eq (C_i/C_i^eq − cv) with k = 0.44 s⁻¹, fast enough that mass action nearly holds at the centre. The comparison therefore does not test a slow reaction. The central concentrations, in units of 10¹⁴ cm⁻³, are:

0.25 h: law 3.55, full balances 3.39
1 h: law 7.09, full balances 6.91
4 h: law 14.2, full balances 13.8
16 h: law 28.4, full balances 27.0

The law is high by 3 to 5 % of its own value throughout. At one hour the 2.6 % difference can be divided by switching on the neglected effects in turn. The finite surface concentration, together with the small opposite effect of the starting level, lowers the centre by 0.7 %, stored self-interstitials by 0.4 %, and the remaining step to the full balances by 1.4 %. The last figure agrees with the predicted shift 1/P = 0.001 on a value of 0.070. The depletion of A_i at the centre, where v = 14.3, is 13.3/1000 = 1.3 %, as the full solution also gives.

The growth exponent of the full solution is 0.514 between 0.25 and 1 h, 0.499 between 1 and 4 h, and 0.483 between 4 and 16 h. The supply shift alone would make the first one ln(0.0699/0.0345)/ln 4 = 0.51, the largest single contribution to the excess over one half. Stored self-interstitials add about 0.007, and the finite surface concentration takes away about 0.003. At 16 h the shift is only 0.4 % of c_sep, while the deficit is 5 %. With c_sep = 0.28 the condition c_sep ≪ 1 is failing, and the finite surface concentration is the main cause: the reduced equation, with neither storage nor limited supply, already lies 4.6 % below the law. The value of 0.499 in between is thus partly a balance of opposite errors.

The profile is flat in the middle and steep at the faces. Halfway from the centre to a face the law gives C_s/C_m = exp{[erf⁻¹(0.5)]²} = 1.255, and the full solution gives 1.250 at one hour. Near the faces the separated profile fails, so an estimate of the total content needs a cutoff there. From dx = √(2/λ) exp(−s²) ds and c = c_m exp(s²), the region out to a given s on either side of the centre contributes (2/√π)s times the central value to the mean over the whole wafer, which diverges as s reaches the face. Cutting off where c = 1, at s² = ln(1/c_m), gives

mean/centre ≈ (2/√π) √ln(1/c_m).

This is a leading estimate: it gives 1.84 at one hour against 1.92 in the full solution, and 1.29 against 1.47 at 16 h. The ratio falls with time, so the total uptake grows more slowly than the central concentration.

The numbers were chosen as round values in the regime of gold in silicon near 1000 °C, and they are rough. The product D_I C_I^eq is uncertain by a factor of several. Since C_m varies as its square root, a factor of three there moves C_m by a factor of 1.7, far more than the corrections above. The separate values of C_I^eq, D_i and C_i^eq are less certain still, but they enter only the corrections. These need not stay small: a tenfold smaller D_i C_i^eq would make P = 100 and the supply shift 0.01, or 14 % of c_sep at one hour. Real processed wafers may break the assumption of no internal sinks. With ρ = 1000 cm⁻² and λ = 2π/d² = 6981 cm⁻², the weak-sink formula gives an increase of 0.366 × 1000/6981 = 5.2 %; the reduced equation with the full sink term gives 5.0 % at one hour. Dislocations of that density are about 0.3 mm apart, as far as the wafer is thick, so a uniform loss gives only the order of magnitude: the increase is larger close to a dislocation and smaller between them. At 10⁵ cm⁻² the strong-sink limit suggests a factor of about √(10⁵/6981) = 3.8. The central supersaturation is then only about four, so v ≫ 1 is poorly met and the factor is only a rough estimate.

Vacancies offer a second route, A_i + V ⇌ A_s. With C_i at equilibrium, mass action makes C_V = C_V^eq c, and the inflow of vacancies adds rD0 ∂²c/∂x² to the reduced equation, where r = D_V C_V^eq/(D_I C_I^eq). Relative to D0/c² this is rc², small at the centre but comparable near the faces if r is near one. For an assumed r = 1 the central value rises by 1.2 % at one hour, if the vacancies stored in the crystal at the start are neglected. A large initial stock of them would take up A_i and raise the starting level. Doping by the gold itself is negligible here: a rough estimate with free-electron masses and a gap of 0.8 eV gives an intrinsic carrier density of 6×10¹⁸ cm⁻³, some 600 times the gold solubility used. A wafer doped more heavily than that would need equilibrium concentrations that depend on the Fermi level.

If C_s^eq is known and the conditions above hold, the law can be read backwards. The slope of C_m² against t is 4πD_I C_I^eq C_s^eq/d², which yields D_I C_I^eq. Errors in C_m count twice: using the one-hour value of the full solution with the simple law would return a product about 5 % too low. In the uniform-loss model, an undetected sink strength of 1000 cm⁻² would raise it by about 10 %. Measuring wafers of different thickness can separate the two situations if the concentrations are accurate to a few per cent, because sinks weaken the 1/d dependence. This requires the supply shift to be small in every wafer, since limited supply steepens the dependence and can mask the sinks: for P = 100 at one hour and without sinks, the shift formula puts C_m d at 600 µm about 16 % below its value at 300 µm, whereas for P = 1000 a sink strength of 1000 cm⁻² puts it about 11 % above. The remaining figures are in the numerical output.

Computed results

```
eigenvalue lambda d^2/4, shooting: 1.5707
pi/2: 1.5708
reduced model / law at c_sep=0.01: 1.0019
reduced model / law at c_sep=0.02: 0.9989
reduced model / law at c_sep=0.04: 0.9962
exponent, c_sep 0.01 to 0.04: 0.4980
temperature: 1273 K
thickness: 300 um
D_I: 1.0e-05 cm2/s, CI_eq: 1.0e+11 cm-3
D_i: 1.0e-05 cm2/s, Ci_eq: 1.0e+14 cm-3
Cs_eq: 1.0e+16 cm-3
D_I CI_eq: 1.00e+06 cm-1 s-1
D0: 1.00e-10 cm2/s
time scale (d/2)^2/D0: 2.250e+06 s
reaction constant, full model: 0.444 s-1
lambda = 2 pi/d^2: 6981 cm-2
supply ratio P: 1000
starting level sqrt(CI_eq Cs_eq): 3.16e+13 cm-3
0.25 h: C_m law 3.545e+14 cm-3
0.25 h: C_m full model 3.389e+14 cm-3
0.25 h: full/law 0.956
0.25 h: mean/centre full 2.15, estimate 2.08
1 h: C_m law 7.090e+14 cm-3
1 h: C_m full model 6.909e+14 cm-3
1 h: full/law 0.974
1 h: mean/centre full 1.92, estimate 1.84
4 h: C_m law 1.418e+15 cm-3
4 h: C_m full model 1.380e+15 cm-3
4 h: full/law 0.973
4 h: mean/centre full 1.70, estimate 1.59
16 h: C_m law 2.836e+15 cm-3
16 h: C_m full model 2.695e+15 cm-3
16 h: full/law 0.950
16 h: mean/centre full 1.47, estimate 1.29
full exponent 0.25 to 1 h: 0.514
full exponent 1 to 4 h: 0.499
full exponent 4 to 16 h: 0.483
1 h: lower bound on c_m 0.0662
1 h: reduced c_m 0.0704
1 h: upper bound on c_m 0.0710
1 h: centre D0/c^2 2.10e-08 cm2/s
1 h: centre C_I/CI_eq 14.28
1 h: A_i depletion full 1.33 %
1 h: A_i depletion formula 1.33 %
1 h: C_s(d/4)/C_m law 1.255, full 1.250
1 h: finite surface level -0.74 %
1 h: stored I -0.41 %
1 h: limited supply -1.42 %
1 h: vacancies, ratio 1: +1.21 %
1 h: dislocations 1000 cm-2: +4.95 %
dislocation effect, separated: +5.16 %
n_i (gap 0.8 eV): 5.7e+18 cm-3, Cs_eq/n_i: 1.7e-03
```
